# Why Heterojunction Band Offsets Can Fail Transitivity: a numerical check

```python
"""Closure error of band offsets for three crystals A, B, C.

Result under test:
    dEv(A|B) + dEv(B|C) + dEv(C|A) = -(e/eps0) * (p_AB + p_BC + p_CA)
p_XY: dipole per area of the total averaged charge at interface X|Y,
with z pointing from X to Y. For (001) interfaces of Ge, GaAs and ZnSe
with a half-and-half mixed plane, the electron energy step is
    s * (n_Y - n_X) * e^2 / (8 eps0 eps_r a)
n: core charge number relative to Ge (cation -n, anion +n)
s: +1 for a mixed anion plane, -1 for a mixed cation plane
a: cubic lattice constant; eps_r: dielectric constant of the reference.
The potential is computed from atomic planes by a Fourier Poisson solver.
"""
from itertools import product
import numpy as np
from scipy.constants import e, epsilon_0, hbar, k, m_e
from scipy.ndimage import convolve1d

NM = 1e-9
lattice = 0.566 * NM
eps_ref = 12.0
spacing = lattice / 4
sheet_charge = 2 * e / lattice**2       # one elementary charge per atom
points = 32                             # grid points per plane spacing
step = spacing / points
margin = 12                             # planes left out beside interfaces
core = {"Ge": 0, "GaAs": 1, "ZnSe": 2}
pairs = [("Ge", "GaAs"), ("GaAs", "ZnSe"), ("ZnSe", "Ge")]


def plane_charges(materials, starts, count):
    """Even planes are cations, odd planes anions; shared planes are mixed."""
    charges = np.zeros(count)
    ends = starts[1:] + [starts[0] + count]
    for name, first, last in zip(materials, starts, ends):
        for j in range(first, last + 1):
            weight = 0.5 if j in (first, last) else 1.0
            sign = 1 if j % 2 else -1
            charges[j % count] += weight * sign * core[name]
    return charges


def box_average(values):
    """Average over one bulk period, which is two plane spacings."""
    weights = np.ones(2 * points + 1)
    weights[[0, -1]] = 0.5
    return convolve1d(values, weights / weights.sum(), mode="wrap")


def solve(charges, screening_length):
    """Return potential, its average, and averaged core and total charge."""
    density = np.zeros(len(charges) * points)
    density[::points] = charges * sheet_charge / step
    q = 2 * np.pi * np.fft.fftfreq(len(density), step)
    core_q = np.fft.fft(density) * np.exp(-0.5 * (q * 0.02 * NM)**2)
    eps_q = 1 + (eps_ref - 1) / (1 + (q * screening_length)**2)
    total_q = core_q / eps_q
    potential_q = np.zeros_like(total_q)
    potential_q[1:] = total_q[1:] / (epsilon_0 * q[1:]**2)
    potential = np.fft.ifft(potential_q).real
    core_density = np.fft.ifft(core_q).real
    total_density = np.fft.ifft(total_q).real
    return (potential, box_average(potential),
            box_average(core_density), box_average(total_density))


def interior_line(average, first, last):
    """Slope (V/nm) and intercept of the averaged potential inside a layer."""
    index = np.arange((first + margin) * points, (last - margin) * points + 1)
    return np.polyfit(index * step / NM, average[index], 1)


def dipole(density, plane):
    """First moment of averaged charge about one interface, in C/m."""
    offset = np.arange(-17 * points, 17 * points + 1)
    return np.sum(offset * step * density[plane * points + offset]) * step


# Separate interfaces: each cell holds X|Y and its mirror image Y|X.
unit_step = e / (8 * epsilon_0 * eps_ref * lattice)       # volts
jump, anion_jump, core_dipole, total_dipole = {}, {}, {}, {}
for length in (0.4 * NM, 0.2 * NM):
    for pair, s in product(pairs, (1, -1)):
        first = 1 if s == 1 else 0
        charges = plane_charges(pair, [first, first + 36], 72)
        raw, average, core_avg, total_avg = solve(charges, length)
        left = interior_line(average, first, first + 36)
        right = interior_line(average, first + 36, first + 72)
        assert abs(left[0]) < 1e-5 and abs(right[0]) < 1e-5
        where = (first + 36) * spacing / NM
        value = np.polyval(right, where) - np.polyval(left, where)
        difference = core[pair[1]] - core[pair[0]]
        p_core = dipole(core_avg, first + 36)
        p_total = dipole(total_avg, first + 36)
        assert abs(value + s * difference * unit_step) < 2e-5
        assert abs(value - p_total / epsilon_0) < 2e-5
        assert np.isclose(p_core, -s * difference * e / (8 * lattice),
                          rtol=1e-6)
        jump[pair, s] = value
        anion_jump[pair, s] = raw[55 * points] - raw[19 * points]
        core_dipole[pair, s] = p_core
        total_dipole[pair, s] = p_total

# All termination patterns, with two different bulk reference potentials.
patterns = {}
for signs in product((1, -1), repeat=3):
    keys = list(zip(pairs, signs))
    closure = -sum(jump[key] for key in keys)             # eV
    other = -sum(anion_jump[key] for key in keys)
    from_dipoles = -sum(total_dipole[key] for key in keys) / epsilon_0
    formula = unit_step * (signs[0] + signs[1] - 2 * signs[2])
    assert abs(closure - formula) < 5e-5
    assert abs(closure - other) < 5e-5
    assert abs(closure - from_dipoles) < 5e-5
    assert (abs(closure) < 5e-5) == (len(set(signs)) == 1)
    patterns[signs] = closure
reference_shift = max(abs(jump[key] - anion_jump[key]) for key in jump)
assert reference_shift > 0.01

# One periodic stack containing all three interfaces.
chosen = (1, -1, 1)
chosen_keys = list(zip(pairs, chosen))
materials = ["Ge", "GaAs", "ZnSe"]
starts, count = [1, 37, 72], 108
ends = [37, 72, 109]
stack = solve(plane_charges(materials, starts, count), 0.2 * NM)[1]
lines = [interior_line(stack, a, b) for a, b in zip(starts, ends)]
period = count * spacing
closure = patterns[chosen]
field = -closure / period                                  # V/m
for line in lines:
    assert abs(-line[0] / NM - field) < 1e-4 * abs(field)
for i, key in enumerate(chosen_keys):
    nxt = (i + 1) % 3
    before = np.polyval(lines[i], ends[i] * spacing / NM)
    after = np.polyval(lines[nxt], starts[nxt] * spacing / NM)
    assert abs(after - before - jump[key]) < 5e-5

# Rough valence levels without the polar dipoles, and rough gaps, in eV.
valence = np.array([0.0, -0.5, -1.5])
gap = np.array([0.66, 1.42, 2.70])
thickness = np.array([b - a for a, b in zip(starts, ends)]) * spacing
steps = np.array([-jump[key] for key in chosen_keys])
offsets = np.roll(valence, -1) - valence + steps
assert abs(offsets.sum() - closure) < 1e-10


def remaining_gap(energy_steps, eps_layers):
    """Lowest conduction edge minus highest valence edge in the stack."""
    share = thickness / np.asarray(eps_layers)
    rise = -energy_steps.sum() * share / share.sum()
    begin = np.array([0.0, rise[0] + energy_steps[0],
                      rise[0] + energy_steps[0] + rise[1] + energy_steps[1]])
    low, high = np.minimum(begin, begin + rise), np.maximum(begin, begin + rise)
    return np.min(valence + gap + low) - np.max(valence + high)


stack_gap = remaining_gap(steps, [eps_ref] * 3)
layer_ends = np.array([[-np.polyval(line, a * spacing / NM),
                        -np.polyval(line, b * spacing / NM)]
                       for line, a, b in zip(lines, starts, ends)])
direct_gap = (np.min(valence + gap + layer_ends.min(axis=1))
              - np.max(valence + layer_ends.max(axis=1)))
assert abs(stack_gap - direct_gap) < 1e-4 and stack_gap > 0

# Unequal screening: each dipole may see the constant of either neighbour.
eps_layers = np.array([16.0, 13.0, 9.0])
spread, uniform_spread, gap_spread = [], [], []
uniform_steps = np.array([-jump[pair, 1] for pair in pairs])
for side in product((0, 1), repeat=3):
    seen = np.array([eps_layers[(i + side[i]) % 3] for i in range(3)])
    changed = steps * eps_ref / seen
    spread.append(changed.sum())
    uniform_spread.append((uniform_steps * eps_ref / seen).sum())
    gap_spread.append(remaining_gap(changed, eps_layers))
assert min(gap_spread) > 0
pair_eps = (eps_layers + np.roll(eps_layers, -1)) / 2
pair_closure = (steps * eps_ref / pair_eps).sum()

# Imperfect mixing charges the Ge|GaAs interface unless carriers stay there.
mixing_error = 0.01
charged = plane_charges(pairs[0], [1, 37], 72)
charged[37] += mixing_error
charged[1] -= mixing_error
average = solve(charged, 0.2 * NM)[1]
field_step = -(interior_line(average, 37, 73)[0]
               - interior_line(average, 1, 37)[0]) / NM
gauss_step = mixing_error * sheet_charge / (epsilon_0 * eps_ref)
assert np.isclose(field_step, gauss_step, rtol=1e-4)

# Thermal carriers and confinement, with rough band parameters.
temperature, state_density, mass_ratio = 300.0, 1e25, 0.1
thermal_energy = k * temperature / e
carriers = (state_density * thickness[0]
            * np.exp(-stack_gap / (2 * thermal_energy)))
needed = epsilon_0 * eps_ref * abs(field) / e
assert carriers < 0.1 * needed
confinement = (hbar * np.pi / thickness[0])**2 / (2 * mass_ratio * m_e) / e
mismatch = 0.003

print(f"Lattice constant (rough): {lattice/NM:.3f} nm")
print(f"Common dielectric constant (rough): {eps_ref:.1f}")
print(f"Plane spacing: {spacing/NM:.4f} nm")
print(f"Charge of one e per atom: {sheet_charge*100:.1f} uC/cm2")
print(f"Unscreened unit step: {unit_step*eps_ref:.3f} eV")
print(f"Screened unit step: {unit_step:.4f} eV")
for i, key in enumerate(chosen_keys):
    name = "|".join(key[0])
    site = "anion" if key[1] == 1 else "cation"
    print(f"{name}, mixed {site} plane:")
    print(f"  core dipole: {core_dipole[key]*1e12:.2f} pC/m")
    print(f"  total dipole: {total_dipole[key]*1e12:.3f} pC/m")
    print(f"  electron energy step: {steps[i]:.4f} eV")
    print(f"  valence offset: {offsets[i]:.4f} eV")
print(f"Closure error: {closure:.4f} eV = {closure*e:.4e} J")
print(f"Ge to ZnSe offset via GaAs: {offsets[0]+offsets[1]:.4f} eV")
print(f"Ge to ZnSe offset directly: {-offsets[2]:.4f} eV")
print("Closure for signs (Ge|GaAs, GaAs|ZnSe, ZnSe|Ge):")
for signs, value in patterns.items():
    print(f"  {signs}: {round(value, 4) + 0.0:.4f} eV")
print(f"Largest step change, anion reference: {reference_shift:.4f} eV")
for name, width, ev, eg in zip(materials, thickness, valence, gap):
    print(f"{name}: width {width/NM:.3f} nm, Ev {ev:.2f} eV, gap {eg:.2f} eV")
print(f"Stack period: {period/NM:.3f} nm")
print(f"Stack field: {field/1e8:.4f} MV/cm")
print(f"Remaining gap of stack: {stack_gap:.3f} eV")
print("Layer static dielectric constants (rough): "
      + ", ".join(f"{x:.0f}" for x in eps_layers))
print(f"Closure, pair-mean screening: {pair_closure:.3f} eV")
print(f"Closure, either-side range: {min(spread):.3f} to {max(spread):.3f} eV")
print("Same range, all anion planes: "
      f"{min(uniform_spread):.3f} to {max(uniform_spread):.3f} eV")
print(f"Smallest gap in that estimate: {min(gap_spread):.3f} eV")
print(f"Mixing error tested: {100*mixing_error:.1f} %")
print(f"Field step from mixing error: {field_step/1e8:.3f} MV/cm")
print(f"Closure change for {100*mismatch:.1f} % mismatch: "
      f"{1000*abs(closure)*mismatch:.1f} meV")
print(f"Temperature: {temperature:.0f} K; kT: {1000*thermal_energy:.2f} meV")
print(f"Band state density (rough): {state_density/1e6:.1e} cm^-3")
print(f"Thermal sheet density, upper estimate: {carriers/1e4:.2e} cm^-2")
print(f"Least sheet density to cancel field locally: {needed/1e4:.2e} cm^-2")
print(f"Flat-well confinement, mass {mass_ratio:.1f} m_e: {confinement:.3f} eV")
print("done: every assertion held")
```

Output:

```
Lattice constant (rough): 0.566 nm
Common dielectric constant (rough): 12.0
Plane spacing: 0.1415 nm
Charge of one e per atom: 100.0 uC/cm2
Unscreened unit step: 3.996 eV
Screened unit step: 0.3330 eV
Ge|GaAs, mixed anion plane:
  core dipole: -35.38 pC/m
  total dipole: -2.949 pC/m
  electron energy step: 0.3330 eV
  valence offset: -0.1670 eV
GaAs|ZnSe, mixed cation plane:
  core dipole: 35.38 pC/m
  total dipole: 2.949 pC/m
  electron energy step: -0.3330 eV
  valence offset: -1.3330 eV
ZnSe|Ge, mixed anion plane:
  core dipole: 70.77 pC/m
  total dipole: 5.897 pC/m
  electron energy step: -0.6660 eV
  valence offset: 0.8340 eV
Closure error: -0.6660 eV = -1.0671e-19 J
Ge to ZnSe offset via GaAs: -1.5000 eV
Ge to ZnSe offset directly: -0.8340 eV
Closure for signs (Ge|GaAs, GaAs|ZnSe, ZnSe|Ge):
  (1, 1, 1): 0.0000 eV
  (1, 1, -1): 1.3321 eV
  (1, -1, 1): -0.6660 eV
  (1, -1, -1): 0.6660 eV
  (-1, 1, 1): -0.6660 eV
  (-1, 1, -1): 0.6660 eV
  (-1, -1, 1): -1.3321 eV
  (-1, -1, -1): 0.0000 eV
Largest step change, anion reference: 4.1362 eV
Ge: width 5.094 nm, Ev 0.00 eV, gap 0.66 eV
GaAs: width 4.952 nm, Ev -0.50 eV, gap 1.42 eV
ZnSe: width 5.236 nm, Ev -1.50 eV, gap 2.70 eV
Stack period: 15.282 nm
Stack field: 0.4358 MV/cm
Remaining gap of stack: 0.389 eV
Layer static dielectric constants (rough): 16, 13, 9
Closure, pair-mean screening: -0.727 eV
Closure, either-side range: -1.082 to -0.500 eV
Same range, all anion planes: -0.331 to 0.252 eV
Smallest gap in that estimate: 0.293 eV
Mixing error tested: 1.0 %
Field step from mixing error: 0.941 MV/cm
Closure change for 0.3 % mismatch: 2.0 meV
Temperature: 300 K; kT: 25.85 meV
Band state density (rough): 1.0e+19 cm^-3
Thermal sheet density, upper estimate: 2.75e+09 cm^-2
Least sheet density to cancel field locally: 2.89e+12 cm^-2
Flat-well confinement, mass 0.1 m_e: 0.145 eV
done: every assertion held
```
